# Apparent High-State Dwell in Telegraph Noise with Missed Low Visits: verification in Python

```python
"""Apparent high-state dwell in random telegraph noise with missed low visits.

Result under test:
    M_H = (tau_H + tau_L) * exp(t_d / tau_L) - tau_L - t_d
tau_H, tau_L : true mean durations of high and low visits
t_d          : dead time; a low visit shorter than t_d is missed and is
               counted as high time, merging the neighbouring high visits
M_H, M_L     : mean apparent durations of high and low intervals
Times are in ms. Simulated visit sequences provide the independent check.
"""
import numpy as np
import sympy as sp
from scipy.constants import k as boltzmann, e as charge
from scipy.integrate import quad
from scipy.linalg import expm

rng = np.random.default_rng(20241)


def apparent_high(tau_h, tau_l, dead):
    return (tau_h + tau_l) * np.exp(dead / tau_l) - tau_l - dead


def two_sided_high(tau_h, tau_l, dead):
    """Mean apparent high dwell if short high visits are missed as well."""
    return (tau_h + tau_l) * np.exp(dead / tau_l) - tau_l


def general_high(tau_h, density, dead):
    """Mean apparent high dwell for any density of low visits."""
    missed = quad(density, 0, dead)[0]
    hidden = quad(lambda t: t * density(t), 0, dead)[0]
    return (tau_h + hidden) / (1 - missed)


def missed_moments(tau_l, dead):
    """Mean and variance of a missed low visit, by quadrature."""
    def moment(n):
        return quad(lambda t: t**n * np.exp(-t / tau_l) / tau_l, 0, dead)[0]
    mean = moment(1) / moment(0)
    return mean, moment(2) / moment(0) - mean**2


def apparent_sd(tau_h, tau_l, dead):
    """Standard deviation of apparent high dwell, exponential high visits."""
    seen = np.exp(-dead / tau_l)
    mean, var = missed_moments(tau_l, dead)
    count_mean, count_var = (1 - seen) / seen, (1 - seen) / seen**2
    return np.sqrt(tau_h**2 + count_mean * (var + tau_h**2)
                   + count_var * (mean + tau_h)**2)


def observe(high, low, dead):
    """Merge high visits across missed low visits in a simulated record."""
    low_end = np.cumsum(high + low)
    low_start = low_end - low
    seen = low >= dead
    return low_start[seen][1:] - low_end[seen][:-1], low[seen]


def interleave(high, low):
    visits = np.empty(2 * len(high))
    visits[0::2], visits[1::2] = high, low
    return visits


def observe_two_sided(high, low, dead):
    """Apparent state changes only at the start of a visit >= dead."""
    visits = interleave(high, low)
    start = np.cumsum(visits) - visits
    kind = np.arange(len(visits)) % 2
    keep = visits >= dead
    start, kind = start[keep], kind[keep]
    change = np.flatnonzero(np.diff(kind)) + 1
    length, label = np.diff(start[change]), kind[change][:-1]
    return length[label == 0], length[label == 1]


def observe_sampled(high, low, step):
    """Runs of equal state in a periodically sampled record."""
    edges = np.cumsum(interleave(high, low))
    grid = np.arange(0, edges[-1], step)
    state = np.searchsorted(edges, grid, side="right") % 2
    change = np.flatnonzero(np.diff(state)) + 1
    length, label = np.diff(change) * step, state[change[:-1]]
    return length[label == 0], length[label == 1]


def check_mean(sample, expected):
    """Five standard errors, with the error itself required to be small."""
    error = np.std(sample) / np.sqrt(len(sample))
    assert error < 0.005 * expected
    assert abs(np.mean(sample) - expected) < 5 * error


# Symbolic derivation from the defining integrals, and short-dead-time series
H, L, D, t = sp.symbols("H L D t", positive=True)
density = sp.exp(-t / L) / L
seen_sym = 1 - sp.integrate(density, (t, 0, D))
mean_sym = (H + sp.integrate(t * density, (t, 0, D))) / seen_sym
closed_sym = (H + L) * sp.exp(D / L) - L - D
assert sp.simplify(mean_sym - closed_sym) == 0
assert sp.simplify(sp.diff(mean_sym, D).subs(D, 0) - H / L) == 0
assert sp.simplify(sp.diff(mean_sym, D, 2).subs(D, 0) - (H + L) / L**2) == 0

# Example parameters
tau_H, tau_L, t_d, temperature = 20.0, 2.0, 1.0, 300.0
cycles = 1_000_000

# Simulated records: example, and a case dominated by hidden low time
for th, tl, td in [(1.0, 3.0, 4.0), (tau_H, tau_L, t_d)]:
    high = rng.exponential(th, cycles)
    low = rng.exponential(tl, cycles)
    seen_high, seen_low = observe(high, low, td)
    check_mean(seen_high, apparent_high(th, tl, td))
    check_mean(seen_low, tl + td)
    assert abs(np.std(seen_high) / apparent_sd(th, tl, td) - 1) < 0.015
    both_high, both_low = observe_two_sided(high, low, td)
    if len(both_high) > 100_000:
        check_mean(both_high, two_sided_high(th, tl, td))
        check_mean(both_low, two_sided_high(tl, th, td))
assert len(both_high) > 100_000  # the example did test the two-sided means
sim_H, sim_L = np.mean(seen_high), np.mean(seen_low)

# Inversion applied to the simulated averages
back_L = sim_L - t_d
back_H = (sim_H + sim_L) * np.exp(-t_d / back_L) - back_L
assert abs(back_L / tau_L - 1) < 0.01 and abs(back_H / tau_H - 1) < 0.01

# The distribution of high visits is irrelevant to the mean
flat_high = rng.uniform(0, 2 * tau_H, cycles)
check_mean(observe(flat_high, low, t_d)[0], apparent_high(tau_H, tau_L, t_d))


# Two-step emission: low visit is the sum of two equal exponential steps
def two_step(time):
    return 4 * time / tau_L**2 * np.exp(-2 * time / tau_L)


M_two_step = general_high(tau_H, two_step, t_d)
check_mean(observe(high, rng.gamma(2, tau_L / 2, cycles), t_d)[0], M_two_step)

# Periodic sampling with the step equal to the dead time
rates = np.array([[-1 / tau_H, 1 / tau_H], [1 / tau_L, -1 / tau_L]])
jump = expm(rates * t_d)
M_sampled = t_d / jump[0, 1]
part = slice(0, 250_000)
check_mean(observe_sampled(high[part], low[part], t_d)[0], M_sampled)

# Parts of the example, with the explicit sum over missed visits
seen = np.exp(-t_d / tau_L)
m_missed, _ = missed_moments(tau_L, t_d)
M_H, M_L = apparent_high(tau_H, tau_L, t_d), tau_L + t_d
n = np.arange(400)
explicit = np.sum(seen * (1 - seen)**n * ((n + 1) * tau_H + n * m_missed))
assert abs(explicit - M_H) < 1e-9 * M_H
hidden_low = (1 / seen - 1) * m_missed

# Trap-level errors
kT = boltzmann * temperature / charge  # eV
raw_shift = 1e3 * kT * np.log((M_H / M_L) / (tau_H / tau_L))
half_shift = 1e3 * kT * np.log(M_H / tau_H)

# Neglected effects
activation, warming, gate_drift = 0.6, 1.0, 1e-3  # eV, K, V
depth, eot, record = 0.5, 1.0, 100.0  # nm, nm, s
speed = np.exp(activation * charge / boltzmann
               * (1 / (temperature + warming) - 1 / temperature))
M_warm = apparent_high(tau_H * speed, tau_L * speed, t_d)
M_gate = apparent_high(tau_H * np.exp(-depth / eot * gate_drift / kT),
                       tau_L, t_d)
M_dead = apparent_high(tau_H, tau_L, 1.1 * t_d)
M_both = two_sided_high(tau_H, tau_L, t_d)
L_both = two_sided_high(tau_L, tau_H, t_d)
intervals = record * 1e3 / (M_H + M_L)
sd = apparent_sd(tau_H, tau_L, t_d)
stat = 100 * sd / np.sqrt(intervals) / M_H


def change(value):
    return f"{value:.2f} ms, change {100 * (value / M_H - 1):+.1f} %"


print(f"True mean high dwell (capture time): {tau_H:.1f} ms")
print(f"True mean low dwell (emission time): {tau_L:.1f} ms")
print(f"Dead time: {t_d:.1f} ms; temperature: {temperature:.0f} K")
print(f"Dead time / low dwell: {t_d / tau_L:.3f}")
print(f"Probability that a low visit is seen: {seen:.4f}")
print(f"Mean number of high visits merged: {1 / seen:.4f}")
print(f"Mean number of missed low visits: {1 / seen - 1:.4f}")
print(f"Mean length of a missed low visit: {m_missed:.4f} ms")
print(f"True high time in apparent interval: {tau_H / seen:.3f} ms")
print(f"Hidden low time in apparent interval: {hidden_low:.3f} ms")
print(f"Apparent mean high dwell: {M_H:.3f} ms = {M_H / 1e3:.5f} s")
print(f"Apparent / true high dwell: {M_H / tau_H:.4f}")
print(f"Apparent mean low dwell: {M_L:.3f} ms")
print(f"Apparent mean cycle: {M_H + M_L:.3f} ms")
print(f"Simulated low visits: {cycles}")
print(f"Simulated apparent high dwell: {sim_H:.3f} ms")
print(f"Simulated apparent low dwell: {sim_L:.3f} ms")
print(f"High dwell recovered from simulation: {back_H:.3f} ms")
print(f"Low dwell recovered from simulation: {back_L:.3f} ms")
print("Dead time, apparent high dwell, first-order value (ms):")
for td in (0.1, 0.5, 1.0, 2.0, 4.0):
    first = tau_H * (1 + td / tau_L)
    print(f"  {td:.1f}  {apparent_high(tau_H, tau_L, td):.3f}  {first:.3f}")
print(f"Thermal energy: {1e3 * kT:.2f} meV")
print(f"True dwell ratio high/low: {tau_H / tau_L:.3f}")
print(f"Raw apparent dwell ratio: {M_H / M_L:.3f}")
print(f"Trap-level error, both means raw: {raw_shift:.2f} meV")
print(f"Trap-level error, only low corrected: {half_shift:.2f} meV")
print("Neglected effects on the apparent high dwell:")
print(f"  short high visits also missed: {change(M_both)}")
print(f"  apparent low dwell in that case: {L_both:.3f} ms")
print(f"  sampling every {t_d:.1f} ms instead: {change(M_sampled)}")
print(f"  two-step emission: {change(M_two_step)}")
print(f"  dead time 10 % longer: {change(M_dead)}")
print(f"  activation energy assumed: {activation:.1f} eV")
print(f"  warming by {warming:.0f} K: {change(M_warm)}")
print(f"  trap depth {depth:.1f} nm, equivalent oxide {eot:.1f} nm")
print(f"  gate drift {1e3 * gate_drift:.0f} mV: {change(M_gate)}")
print(f"  standard deviation of one apparent dwell: {sd:.2f} ms")
print(f"  apparent intervals in {record:.0f} s: {intervals:.0f}")
print(f"  standard error of the mean: {stat:.2f} %")
print("OK")
```

Running it gives:

```
True mean high dwell (capture time): 20.0 ms
True mean low dwell (emission time): 2.0 ms
Dead time: 1.0 ms; temperature: 300 K
Dead time / low dwell: 0.500
Probability that a low visit is seen: 0.6065
Mean number of high visits merged: 1.6487
Mean number of missed low visits: 0.6487
Mean length of a missed low visit: 0.4585 ms
True high time in apparent interval: 32.974 ms
Hidden low time in apparent interval: 0.297 ms
Apparent mean high dwell: 33.272 ms = 0.03327 s
Apparent / true high dwell: 1.6636
Apparent mean low dwell: 3.000 ms
Apparent mean cycle: 36.272 ms
Simulated low visits: 1000000
Simulated apparent high dwell: 33.300 ms
Simulated apparent low dwell: 3.004 ms
High dwell recovered from simulation: 20.036 ms
Low dwell recovered from simulation: 2.004 ms
Dead time, apparent high dwell, first-order value (ms):
  0.1  21.028  21.000
  0.5  25.749  25.000
  1.0  33.272  30.000
  2.0  55.802  40.000
  4.0  156.559  60.000
Thermal energy: 25.85 meV
True dwell ratio high/low: 10.000
Raw apparent dwell ratio: 11.091
Trap-level error, both means raw: 2.68 meV
Trap-level error, only low corrected: 13.16 meV
Neglected effects on the apparent high dwell:
  short high visits also missed: 34.27 ms, change +3.0 %
  apparent low dwell in that case: 3.128 ms
  sampling every 1.0 ms instead: 26.00 ms, change -21.9 %
  two-step emission: 27.40 ms, change -17.6 %
  dead time 10 % longer: 35.03 ms, change +5.3 %
  activation energy assumed: 0.6 eV
  warming by 1 K: 32.10 ms, change -3.5 %
  trap depth 0.5 nm, equivalent oxide 1.0 nm
  gate drift 1 mV: 32.64 ms, change -1.9 %
  standard deviation of one apparent dwell: 33.27 ms
  apparent intervals in 100 s: 2757
  standard error of the mean: 1.90 %
OK
```
